\section*{Crossover from thermal hopping to tunnelling for hydrogen and deuterium}

\section*{Question}

A hydrogen impurity, treated as a proton of mass $m$, jumps between two sites in a solid. Along the jump coordinate $x$ the potential near the barrier top is
\begin{equation}
V(x)\simeq V_0-\tfrac12 m\omega_b^2x^2 ,\qquad \omega_b=2\pi c\tilde\nu ,\qquad \tilde\nu=1000\ \mathrm{cm^{-1}} .
\label{top}
\end{equation}
The wavenumber $\tilde\nu$ is the magnitude of the imaginary frequency at the top, not the frequency of a vibration in the well. Unless a part says otherwise, the host atoms are fixed and there is no friction.

\begin{enumerate}
\item[(a)] Find the temperature $T_c$ at which the imaginary-time path resting on the barrier top first becomes unstable against a non-uniform distortion. Evaluate it for hydrogen and for deuterium.
\item[(b)] Derive the thermally averaged tunnelling factor of the parabolic barrier. Does tunnelling begin at $T_c$?
\item[(c)] Replace the parabola by $V=V_0/\cosh^2(x/a)$ with $V_0=0.80$ eV. At which energy does most of the flux cross when $T<T_c$?
\item[(d)] Find the tunnelling factor of this barrier well below $T_c$ and at $T_c$. Evaluate it for hydrogen at 150 K.
\item[(e)] Estimate how friction, recoil of the neighbours, zero-point energy and an error in $\tilde\nu$ affect the results. Relate the numbers to a proton in SiO$_2$.
\end{enumerate}

\section*{Answer to (a)}

In thermal equilibrium a quantum particle is described by closed paths $x(\tau)$ of imaginary-time length $\hbar/k_BT$, each with weight $e^{-S/\hbar}$, where
\begin{equation}
S=\int_0^{\hbar/k_BT}\left[\tfrac12 m\dot x^2+V(x)\right]d\tau .
\end{equation}
The potential enters with a plus sign, so stationary paths are classical motions in the inverted potential. One of them is $x(\tau)=0$, a particle at rest on the top. To test its stability, write a small distortion as a Fourier series,
\begin{equation}
x(\tau)=\sum_n x_ne^{i\nu_n\tau},\qquad \nu_n=\frac{2\pi nk_BT}{\hbar},\qquad x_{-n}=x_n^* .
\end{equation}
The frequencies follow from periodicity. Cross terms integrate to zero, and each time derivative brings a factor $i\nu_n$. With (\ref{top}),
\begin{equation}
S=\frac{\hbar}{k_BT}\left[V_0+\frac m2\sum_n(\nu_n^2-\omega_b^2)|x_n|^2\right].
\label{modes}
\end{equation}

The term $n=0$ has stiffness $-m\omega_b^2$ at every temperature. It describes the whole path sliding off the top, which is the ordinary instability of a barrier. The terms $n=\pm1$ stretch the path across the barrier. Their stiffness is positive when hot and vanishes at $\nu_1=\omega_b$:
\begin{equation}
\boxed{T_c=\frac{\hbar\omega_b}{2\pi k_B}=\frac{hc\tilde\nu}{2\pi k_B}}
\label{Tc}
\end{equation}
Below $T_c$, stretching the path lowers the action, because the drop in potential energy exceeds the kinetic cost.

For hydrogen $hc\tilde\nu/k_B=1438.78$ K, so
\begin{equation}
T_c^{\rm H}=\frac{1438.78\ \mathrm K}{2\pi}=229\ \mathrm K .
\end{equation}
Deuterium moves on the same Born--Oppenheimer potential. The curvature $K=m\omega_b^2$ is therefore common, and $\omega_b=\sqrt{K/m}$ falls as $m^{-1/2}$. With $m_{\rm D}/m_{\rm H}=1.99901$,
\begin{equation}
T_c^{\rm D}=\frac{228.99\ \mathrm K}{1.41386}=162\ \mathrm K .
\end{equation}
The deuterium barrier wavenumber is $707\ \mathrm{cm^{-1}}$; the 1000 cm$^{-1}$ must not be used for both isotopes.

A numerical check replaces the path by $N$ beads joined by springs of constant $m(Nk_BT/\hbar)^2$. For the first wave around the ring, $\nu_1^2$ becomes $(Nk_BT/\hbar)^2\,4\sin^2(\pi/N)$, so the instability moves up by the factor $(\pi/N)/\sin(\pi/N)\simeq1+\pi^2/6N^2$. Diagonalizing the bead Hessian for hydrogen gives 229.36 K with 32 beads and 229.01 K with 128, approaching 228.99 K as expected.

\section*{Answer to (b)}

\subsection*{Transmission at one energy}

Let $\xi=x\sqrt{m\omega_b/\hbar}$ and $\varepsilon=(E-V_0)/\hbar\omega_b$. The Schr\"odinger equation becomes
\begin{equation}
\frac{d^2\psi}{d\xi^2}+(\xi^2+2\varepsilon)\psi=0 .
\end{equation}
Far from the top the local wavenumber is $\sqrt{\xi^2+2\varepsilon}\simeq\xi+\varepsilon/\xi$. Its integral is $\xi^2/2+\varepsilon\ln\xi$, and the amplitude falls as $\xi^{-1/2}$. The transmitted wave on the right is thus
\begin{equation}
\psi\simeq A_t\,\xi^{i\varepsilon-1/2}e^{i\xi^2/2}.
\end{equation}
Continue it to the left side along a large semicircle in the upper half plane, $\xi=\rho e^{i\varphi}$ with $0\le\varphi\le\pi$. The modulus of the exponential is $e^{-\rho^2\sin(2\varphi)/2}$. The wave is the smaller of the two solutions in the first quadrant and the larger one in the second, so its coefficient is preserved. At $\varphi=\pi$,
\begin{equation}
(e^{i\pi})^{i\varepsilon-1/2}=-ie^{-\pi\varepsilon}.
\end{equation}
On the left, $e^{i\xi^2/2}$ has local wavenumber $\xi<0$ and moves away from the barrier: it is the reflected wave. Hence $|A_r|^2=e^{-2\pi\varepsilon}|A_t|^2$. Flux conservation, $|A_r|^2+|A_t|^2=1$ for unit incident flux, gives
\begin{equation}
P(\varepsilon)=\frac1{1+e^{-2\pi\varepsilon}} .
\label{P}
\end{equation}

\subsection*{Thermal average}

Define $\kappa$ as the quantum flux divided by the classical flux, for which $P=0$ below the top and $P=1$ above it. With $u=\hbar\omega_b/k_BT$,
\begin{equation}
\kappa=\frac{\int P\,e^{-E/k_BT}dE}{\int_{V_0}^{\infty}e^{-E/k_BT}dE}
=u\int_{-\infty}^{\infty}\frac{e^{-u\varepsilon}}{1+e^{-2\pi\varepsilon}}\,d\varepsilon .
\end{equation}
Put $z=e^{-2\pi\varepsilon}$, so that $d\varepsilon=-dz/(2\pi z)$, and let $s=u/2\pi$:
\begin{equation}
\kappa=s\int_0^\infty\frac{z^{s-1}}{1+z}\,dz\equiv sI .
\end{equation}
For $0<s<1$, a contour around the positive real axis encloses the pole at $z=-1$, with residue $e^{i\pi(s-1)}=-e^{i\pi s}$. The two sides of the cut give $(1-e^{2\pi is})I=-2\pi ie^{i\pi s}$, hence $I=\pi/\sin\pi s$ and
\begin{equation}
\kappa=\frac{u/2}{\sin(u/2)},\qquad u<2\pi .
\label{kappa}
\end{equation}

For $u\to0$ this tends to 1, the classical result. It diverges at $u=2\pi$, which is again $T=T_c$. There the Boltzmann factor grows downwards in energy as fast as the transmission falls. An endless parabola has no lowest energy, so the integral diverges; a real barrier has a foot.

Tunnelling does not begin at $T_c$. For hydrogen at 300 K, $u/2=2.398$ and $\kappa=3.54$; deuterium has $\kappa=1.71$. The hydrogen factor already reaches 2 at about 380 K. The energy of largest flux follows by differentiating the logarithm of the integrand:
\begin{equation}
-u+\frac{2\pi}{1+e^{2\pi\varepsilon}}=0
\quad\Rightarrow\quad
\varepsilon=\frac1{2\pi}\ln\!\left(\frac{2\pi}{u}-1\right).
\end{equation}
It passes below the top at $u=\pi$, that is at $T=2T_c$. At 300 K it gives $\varepsilon=-0.19$, only 0.023 eV below the top. Near $T_c$ the maximum leaves the neighbourhood of the top, and the rest of the barrier begins to matter.

\section*{Answer to (c)}

Near $x=0$, $1/\cosh^2(x/a)\simeq1-x^2/a^2$. Comparison with (\ref{top}) gives
\begin{equation}
\omega_b^2=\frac{2V_0}{ma^2}.
\label{a}
\end{equation}
The barrier has full width $2a\,\mathrm{arcosh}\sqrt2=0.116$ nm at half height.

Well below the top the semiclassical transmission is $e^{-W/\hbar}$, with
\begin{equation}
W(E)=2\int_{-x_E}^{x_E}\sqrt{2m(V-E)}\,dx ,\qquad V(\pm x_E)=E .
\end{equation}
When $W$ is differentiated, the moving end points contribute nothing because the integrand vanishes there. Thus $dW/dE=-\tau(E)$, where
\begin{equation}
\tau(E)=\sqrt{2m}\int_{-x_E}^{x_E}\frac{dx}{\sqrt{V-E}}
\end{equation}
is the period of oscillation in the inverted barrier. Substitute $s=\sinh(x/a)$. Then $dx=a\,ds/\sqrt{1+s^2}$ and $V-E=(V_0-E-Es^2)/(1+s^2)$, so
\begin{equation}
\tau=\sqrt{2m}\,a\int\frac{ds}{\sqrt{V_0-E-Es^2}}
=\pi a\sqrt{\frac{2m}{E}}
=\frac{2\pi}{\omega_b}\sqrt{\frac{V_0}{E}} .
\label{tau}
\end{equation}
The integral between the zeros of the root is $\pi/\sqrt E$, and the last step uses (\ref{a}).

The flux at energy $E$ is weighted by $e^{-\Phi}$ with $\Phi=E/k_BT+W/\hbar$. Setting $\Phi'=0$ gives $\tau(E^*)=\hbar/k_BT$: the tunnelling path must fit the imaginary-time length. Since $\hbar/k_BT_c=2\pi/\omega_b$, (\ref{tau}) yields $\sqrt{V_0/E^*}=T_c/T$, or
\begin{equation}
\boxed{E^*=V_0\left(\frac T{T_c}\right)^2,\qquad T<T_c}
\label{Estar}
\end{equation}
It is a maximum of the weight, because $\Phi''=-\tau'/\hbar>0$ when the period grows towards lower energy. Just below $T_c$ the formula is only approximate, because $E^*$ is then close to the top, where $e^{-W/\hbar}$ tends to 1 while the true transmission is about $1/2$. At 150 K, $T/T_c=0.6551$ for hydrogen and $E^*=0.80\times0.4291=0.343$ eV. The flux computed with the exact transmission of this barrier peaks at the same energy to the digits shown. Most protons then cross far below the top.

The sign of $\tau'$ is a condition on the barrier shape. Take a barrier steeper than a parabola, falling from its top by $\frac12x^2+0.1x^4$ in units with $m=\omega_b=1$. At depth 0.3 its period is shorter than $2\pi$, and the corresponding stationary path belongs to $T=1.078\,T_c$. Such a path is a minimum of the weight, and the lower part of the barrier then decides where the flux goes. For such shapes (\ref{Tc}) still gives the instability of the resting path, but it is not the upper temperature limit for tunnelling paths.

\section*{Answer to (d)}

\subsection*{Well below the crossover}

Write $y=\sqrt{E/V_0}$, $t=T/T_c$ and $b=V_0/k_BT$. Since $W(V_0)=0$, integrating (\ref{tau}) from $E$ to $V_0$ gives
\begin{equation}
\frac W\hbar=\frac{4\pi V_0}{\hbar\omega_b}(1-y)=\frac{2V_0}{k_BT_c}(1-y)=2bt(1-y),
\end{equation}
where $\hbar\omega_b=2\pi k_BT_c$ was used. Completing the square,
\begin{equation}
\Phi=by^2+2bt(1-y)=b(y-t)^2+b(2t-t^2).
\end{equation}
The classical flux integral is $k_BTe^{-b}$, and $dE=2V_0y\,dy$. Therefore
\begin{equation}
\kappa\simeq be^b\int 2y\,e^{-\Phi}dy=b\,e^{b(1-t)^2}\int2y\,e^{-b(y-t)^2}dy .
\end{equation}
If the Gaussian lies well inside $0<y<1$, the limits may be extended to infinity. The integral is then $2t\sqrt{\pi/b}$, and
\begin{equation}
\boxed{\kappa\simeq2t\sqrt{\frac{\pi V_0}{k_BT}}\;\exp\!\left[\frac{V_0}{k_BT}\left(1-\frac T{T_c}\right)^2\right]}
\label{cold}
\end{equation}

For hydrogen $k_BT_c=19.73$ meV, so at 150 K $k_BT=12.93$ meV and $b=61.9$. The Gaussian has standard deviation $1/\sqrt{2b}=0.09$, while $1-t=0.345$, so the condition holds. The prefactor is 18.3 and the exponent 7.36, giving $\kappa=2.88\times10^4$.

This can be compared with the exact transmission, quoted here without derivation,
\begin{equation}
P=\left[1+\frac{\cosh^2\!\big(\pi\sqrt{q^2-1/4}\big)}{\sinh^2(\pi qy)}\right]^{-1},\qquad q=\frac{2V_0}{\hbar\omega_b}=12.9 .
\end{equation}
Direct integration of the Schr\"odinger equation at $E=0.5V_0$ and $0.95V_0$ agrees with it within a relative $10^{-5}$. Its thermal average gives $\kappa=3.06\times10^4$, 6\% above (\ref{cold}). The cause is visible in the formula. Deep below the top $P\simeq\exp[-2\pi(\sqrt{q^2-1/4}-qy)]$, whereas the semiclassical value is $\exp[-2\pi q(1-y)]$. Their ratio is about $e^{\pi/4q}=1.06$.

For deuterium at 150 K, $t=0.93$. The distance to the top, 0.07, is less than the width 0.09, and (\ref{cold}) does not apply. The exact average gives $\kappa=28.8$. The tunnelling factors of the isotopes thus differ by about a thousand at 150 K, against $3.19/1.70=1.9$ at 300 K. These are ratios of $\kappa$ at equal $V_0$; a measured rate ratio also contains the zero-point energies and attempt frequencies.

\subsection*{At the crossover}

At $t=1$ the Gaussian is centred on the top. With $y=1+z$, the semiclassical weight for $y<1$ gives
\begin{equation}
b\int_{-\infty}^0 2(1+z)e^{-bz^2}dz=\sqrt{\pi b}-1 ,
\end{equation}
but close to the top the transmission follows (\ref{P}), which at $T_c$ reads $P=1/(1+e^{-2bz})$. Below the top this removes $b\int_{-\infty}^0 2\,dz/(1+e^{-2bz})=\ln2$ from the semiclassical value. Above the top it gives $b\int_0^\infty 2\,dz/(1+e^{2bz})=\ln2$. The two terms cancel, hence
\begin{equation}
\kappa(T_c)\simeq\sqrt{\frac{\pi V_0}{k_BT_c}}-1=\sqrt{\pi\times40.5}-1\simeq10.3 .
\end{equation}
The correction $e^{\pi/4q}=1.06$ found above raises this to 10.9, which is also the exact average; 0.70 of it comes from above the top. The factor $\kappa(T_c)$ is finite and for high barriers grows as $\sqrt{V_0}$ at fixed $\omega_b$, which shows how the divergence of (\ref{kappa}) returns for an infinitely high barrier. In the exact average 93.5\% of the hydrogen flux passes below the top at $T_c$, and 76.8\% already at 300 K. For this barrier shape the crossover is smooth.

\section*{Answer to (e)}

\paragraph{Friction.} Couple the proton to oscillators $q_j$ through $\frac m2\sum_j(\omega_jq_j-c_jx/\omega_j)^2$. For a path mode of frequency $\nu>0$, minimizing the action over $q_j$ adds to the factor $\nu_n^2-\omega_b^2$ in (\ref{modes})
\begin{equation}
\sum_jc_j^2\left[\frac1{\omega_j^2}-\frac1{\omega_j^2+\nu^2}\right]
=\sum_j\frac{c_j^2}{\omega_j^2}\frac{\nu^2}{\omega_j^2+\nu^2}.
\end{equation}
Ohmic friction with damping rate $\gamma$ means $\sum_jc_j^2/\omega_j^2\to(2\gamma/\pi)\int_0^\infty d\omega$, which turns the sum into $\gamma\nu$. The instability condition is now $\nu_1^2+\gamma\nu_1=\omega_b^2$, so
\begin{equation}
T_c=\frac{\hbar}{2\pi k_B}\left[\sqrt{\omega_b^2+\frac{\gamma^2}4}-\frac\gamma2\right].
\end{equation}
For a chosen $\gamma=0.2\,\omega_b$ the hydrogen value falls by the factor 0.905 to 207 K. With the same friction coefficient $m\gamma$, deuterium has $\gamma/\omega_b=0.14$ and falls to 151 K.

\paragraph{Recoil.} Let the proton move between two free neighbours of mass $M$, with the barrier depending on its distance from their midpoint. Momentum conservation makes this a two-body problem with reduced mass $2Mm/(2M+m)$. Keeping the hydrogen wavenumber at 1000 cm$^{-1}$ and taking oxygen neighbours, the deuterium value rises by 2.5 K to 164 K. Tying each oxygen to the lattice by a spring of constant $K$ gives an isotope ratio between the free and fixed cases.

\paragraph{Zero-point energy.} The model barrier is open on both sides, whereas a trapped proton cannot have less than its zero-point energy. A rough O--H stretch of 3000 cm$^{-1}$ has 0.186 eV. By (\ref{Estar}), $E^*$ reaches this at $229\sqrt{0.186/0.80}=110$ K. Below that temperature (\ref{cold}) should not be used for hydrogen. Above it the formula is still only an estimate for a trapped proton, because it assumes a continuum of energies. The levels of such a stretch, taken as harmonic, lie 0.37 eV apart, while the energies that carry the flux at 150 K spread by only about 0.1 eV. Summing over these levels instead of integrating lowers the flux at 150 K by about a factor of two; for stretches between 2600 and 3600 cm$^{-1}$ the ratio is about 0.5 to 0.7. Zero-point energy also enters the rate, which is the flux divided by the partition function of the well. With $u_0=\hbar\omega_0/k_BT$ for the stretch, the classical $1/u_0$ is replaced by $1/[2\sinh(u_0/2)]$, so the rate gains the factor $2\sinh(u_0/2)/u_0$ in addition to $\kappa$. For hydrogen at 300 K this factor is 92, equivalent to 0.12 eV, and the H/D rate ratio of the one-dimensional model becomes about 15. In a solid, the vibrations transverse to the jump at the barrier top have their own zero-point energy, which this estimate leaves out.

\paragraph{Barrier frequency.} $T_c$ is proportional to $\tilde\nu$, so a 10\% error shifts the hydrogen value by 23 K. At fixed $V_0$ the same error moves the hydrogen $\kappa$ between 2.5 and 4.3 at 300 K, and changes it by a factor of about 15 in either direction at 150 K.

\paragraph{Proton in SiO$_2$.} The numbers are chosen to illustrate a proton hopping between bridging oxygens in a gate oxide. The 0.8 eV is an assumed round value and the 1000 cm$^{-1}$ is given; neither is computed for the oxide. At a device temperature of 300 K both isotopes are above $T_c$, and the model gives a hydrogen factor of 3.2. For the rate at 300 K this equals a barrier reduction of $k_BT\ln3.2\simeq0.03$ eV, small beside 0.8 eV. The activation energy read from the slope of an Arrhenius plot near 300 K falls by more, about 0.07 eV in this model, because $\kappa$ itself grows on cooling. These two figures count tunnelling only; in one dimension the quantized 3000 cm$^{-1}$ well lowers the slope by a further 0.16 eV. The factor 3.2 also belongs to the $1/\cosh^2$ shape. A sixth-order double well with the same top, the same height and 3000 cm$^{-1}$ in the wells is steeper than a parabola, of the kind noted at the end of (c). Its tunnelling paths exist up to about 270 K, and treated as an open barrier it gives about 5 at 300 K. At 150 K its flux comes from the foot of the barrier, and (\ref{Estar}) and (\ref{cold}) do not carry over. A real oxide breaks the assumption of one rigid barrier: it is disordered, so $\tilde\nu$ and $V_0$ vary from site to site, and its atoms respond to the proton. On the estimates above, a 10\% spread in $\tilde\nu$ or friction of the chosen strength each moves the hydrogen $T_c$ by about 20 K. The values 229 K and 162 K therefore belong to the stated barrier frequency and should not be read as sharp transition temperatures of the material. The remaining figures are in the numerical output.

\section*{Computed results}
\begin{verbatim}
Barrier wavenumber, H: 1000 cm^-1
Barrier wavenumber, D: 707.3 cm^-1
Barrier angular frequency, H: 1.8837e+14 rad/s
Barrier quantum hbar*omega_b, H: 0.12398 eV
h*c*wavenumber/k_B, H: 1438.78 K
Mass ratio D/H: 1.99901
Square root of mass ratio: 1.41386
Crossover temperature, H: 228.99 K
Crossover temperature, D: 161.96 K
Thermal energy k_B*T_c, H: 19.73 meV
Closed path, H, 32 beads: 229.36 K
Closed path, H, 128 beads: 229.01 K
Closed path, D, 128 beads: 161.98 K
Barrier height (assumed): 0.80 eV
Barrier full width at half height: 0.1159 nm
q = 2*V0/(hbar*omega_b), H: 12.905 (no unit)
Parabola: kappa = 2 for H at: 379.5 K
Parabola: kappa, H, 300 K: 3.542
Parabola: kappa, D, 300 K: 1.709
Finite barrier: kappa, H, 300 K: 3.186
Finite barrier: kappa, D, 300 K: 1.704
Flux share below top, H, 300 K: 76.8 %
Finite barrier: kappa, H, at T_c: 10.89
Flux share below top, H, at T_c: 93.5 %
Cold example temperature: 150 K
T/T_c for H, cold example: 0.6551 (no unit)
Finite barrier: kappa, H, cold: 3.064e+04
Semiclassical kappa, H, cold: 2.884e+04
Finite barrier: kappa, D, cold: 2.880e+01
Dominant energy, H, cold, exact flux: 0.3433 eV
Dominant energy, H, cold, formula: 0.3433 eV
Steep-flank example: path at depth 0.3 belongs to 1.078 T_c
Friction/barrier frequency, H: 0.20 (no unit)
Friction/barrier frequency, D: 0.1415 (no unit)
Crossover with friction, H: 207.2 K
Crossover with friction, D: 150.9 K
Crossover, D, free oxygen recoil: 164.41 K
Shift of D value by free recoil: 2.45 K
O-H stretch (rough): 3000 cm^-1
Zero-point energy of that stretch: 0.186 eV
Dominant energy reaches zero point at: 110.4 K
Shift for 10% error in frequency, H: 22.9 K
\end{verbatim}
